PROBLEM

A crystal cell of volume V, repeated periodically, contains one point defect. The atoms are relaxed and the mean stress and the energy of the cell are read. Find (a) the elastic dipole tensor of the defect from the stress, (b) the energy released when the cell itself relaxes, (c) the energy of interaction with the periodic images, (d) the finite-size errors of the fixed-cell and relaxed-cell energies for an isotropic dipole in an isotropic solid, (e) the form of the correction for any dipole and crystal. Apply the result (f) to a self-interstitial in a model tungsten cell of 128 atoms.

PREMISES AND CONVENTIONS

1. The crystal is linear elastic with a uniform stiffness C. It is mechanically stable: ε:C:ε > 0 for every nonzero symmetric strain ε. A colon contracts two index pairs, A:B = Σ A_ij B_ij. Repeated indices are summed.

2. Stress is positive in tension. The defect-free cell at zero strain is free of stress, and V is its volume.

3. The defect acts on the crystal through a fixed dipole density p_ij(r) = P_ij g(r). The tensor P_ij is symmetric, and g is a smooth, real function with ∫ g dV = 1 that vanishes outside a region lying inside one cell. Neither P_ij nor g depends on the strain or on the cell.

4. The energy, counted from that of the defect-free crystal plus a reference energy for any added atoms, is

E = E_core + ∫ [ ½ ε:C:ε − p:ε ] dV.

E_core is the same number in a periodic cell and in an infinite crystal.

5. "Fixed cell" means zero mean strain with relaxed atoms. "Relaxed cell" means that the mean strain also minimises the energy. "Isolated" means one defect in an infinite crystal, with a displacement that decays to zero far away. The three energies are E_fix, E_rel and E_iso.

The energy density in premise 4 gives the local stress as its derivative with respect to strain:

σ_ij = C_ijkl ε_kl − p_ij.

Equilibrium, ∂_j σ_ij = 0, then reads ∂_j(C_ijkl ε_kl) + f_i = 0 with the force density f_i = −∂_j p_ij. Its first moment follows by partial integration, where the boundary term vanishes because p does:

∫ f_i x_j dV = −∫ (∂_k p_ik) x_j dV = ∫ p_ij dV = P_ij.

Thus P_ij is the first moment of the forces that the defect exerts on the crystal. It has the unit of energy.

SOLUTION (a): DIPOLE TENSOR FROM THE MEAN STRESS

Split the strain in the periodic cell into its mean ē and a remainder:

ε(r) = ē + ε̃(r), with ∫ ε̃ dV = 0.

The remainder is the strain of a periodic displacement ũ. Its integral over the cell vanishes because the contributions of opposite faces cancel.

Average the local stress over the cell. Since C is uniform, the average of C:ε is C:ē. The average of p is P/V, because g integrates to 1. Hence

σ̄ = C:ē − P/V.   (1)

At fixed cell, ē = 0, and therefore

P = −V σ̄.   (2)

A defect that pushes its surroundings outwards equally in all directions has a positive multiple of δ_ij as its dipole. By (2), the fixed cell is then under compression.

The stress in (1) is also the derivative of the cell energy with respect to the mean strain. To see this, insert the split strain into the energy. The quadratic term gives

∫ ½ ε:C:ε dV = ½ V ē:C:ē + ē:C:∫ ε̃ dV + ∫ ½ ε̃:C:ε̃ dV,

and the middle term is zero. The dipole term gives −P:ē − ∫ p:ε̃ dV. So the energy separates into a part with ē alone and a part with ε̃ alone. Relaxing the atoms minimises the second part, whose minimum does not depend on ē. Together with E_core this minimum is E_fix, so that

E(ē) = E_fix + ½ V ē:C:ē − P:ē.   (3)

Differentiation gives (1/V) ∂E/∂ē = C:ē − P/V, which is (1). A stress obtained as an energy derivative can therefore be inserted in (2).

SOLUTION (b): ENERGY RELEASED BY RELAXING THE CELL

The mean strain of the relaxed cell makes (3) stationary:

V C:ē − P = 0, hence ē_rel = C⁻¹:P / V.   (4)

The inverse exists, and the stationary point is a minimum, because C is positive definite. Inserting (4) into (3), the quadratic term is +½ P:C⁻¹:P/V and the linear term is −P:C⁻¹:P/V. Their sum gives

E_rel = E_fix − ½ P:C⁻¹:P / V.   (5)

By (1), the mean stress of the relaxed cell is zero. This stress alone therefore does not give the dipole tensor, but the strain of the relaxed cell does, through (4): P = V C:ē_rel.

SOLUTION (c): INTERACTION WITH THE IMAGES

First express the relaxed energy through the strain at the defect. At fixed cell, write

A = ∫ ε̃:C:ε̃ dV and B = ∫ p:ε̃ dV,

both taken over one cell with the equilibrium field ũ. Replace ũ by (1 + t)ũ. This remains periodic with zero mean strain, and its energy is

E_core + ½(1 + t)² A − (1 + t) B.

Equilibrium requires a zero derivative at t = 0, so A = B. The stored elastic energy is thus half the work term, and

E_fix = E_core − ½ ∫ p:ε̃ dV.   (6)

The same argument holds for the isolated defect. Its displacement falls off as 1/r² and its strain as 1/r³, so the integral of ε:C:ε over the infinite crystal converges. With ε∞ for its strain field,

E_iso = E_core − ½ ∫ p:ε∞ dV.   (7)

Define the image strain as the difference of the two fields in the cell of the defect:

ε_im = ε̃ − ε∞.

It contains the fields of all other defects together with the uniform strain that keeps the mean strain of the cell at zero. Subtracting (7) from (6) gives

E_fix = E_iso + ½ E_int, with E_int = −∫ p:ε_im dV.   (8)

If ε_im is uniform over the region where g differs from zero, this becomes

E_int = −P:ε_im.   (9)

The factor ½ in (8) comes from A = B: half of the gain in the dipole term is spent as elastic energy.

Combining (5) and (8),

E_rel = E_iso + ½ E_int − ½ P:C⁻¹:P / V.   (10)

SOLUTION (d): ISOTROPIC DIPOLE IN AN ISOTROPIC SOLID

Let P_ij = P₀ δ_ij. Let the solid have bulk modulus K and shear modulus μ, both positive. With λ = K − 2μ/3, define

M = λ + 2μ = K + 4μ/3.

Step 1: the equilibrium equation. The local stress is

σ_ij = λ (∇·u) δ_ij + μ (∂_i u_j + ∂_j u_i) − P₀ g δ_ij.

Setting its divergence to zero gives

(λ + μ) ∂_i(∇·u) + μ ∇²u_i = P₀ ∂_i g.

Try a gradient field, u = ∇φ. Then ∇·u = ∇²φ and ∇²u_i = ∂_i ∇²φ, and the equation becomes

∂_i [ M ∇²φ − P₀ g ] = 0.

The bracket must be a constant.

Step 2: the isolated defect. The strain decays far away and g vanishes there, so the constant is zero:

tr ε∞ = ∇²φ = P₀ g / M.   (11)

The Poisson equation (11) has a solution φ that decays as 1/r, so its gradient is the required decaying displacement.

Step 3: the fixed cell. Here u is periodic, so the integral of ∇·u over the cell is zero. The integral of P₀ g over the cell is P₀. The constant is therefore −P₀/V, and inside the cell

tr ε̃ = (P₀/M)(g − 1/V).   (12)

The right-hand side has zero mean, which is the condition for a periodic solution φ. No other periodic displacement solves the problem, apart from a translation. To show this, let w be the difference of two solutions. It obeys the equation without a source. Multiplying by w and integrating by parts gives ∫ ε(w):C:ε(w) dV = 0. Stability then forces ε(w) = 0, and periodicity excludes a rotation.

Step 4: the image strain. Subtract (11) from (12):

tr ε_im = −P₀/(M V).   (13)

This trace is uniform in the cell. Its origin can be read from (11). An image at lattice vector R contributes the trace P₀ g(r − R)/M, which vanishes at the defect in the home cell. The sum over all defects has the mean trace P₀/(MV), and the fixed cell requires zero mean. The uniform strain that removes this mean supplies the whole of (13).

Step 5: the fixed-cell error. Since P:ε_im = P₀ tr ε_im, equation (8) gives

E_int = P₀²/(M V),

E_fix − E_iso = + ½ P₀² / [V(K + 4μ/3)].   (14)

Neither the shape of the cell nor the form of g enters.

Step 6: the relaxed-cell error. The strain δ_ij/3 has unit trace, so C:(δ/3) = K δ and C⁻¹:δ = (δ/3)/K. With δ:(δ/3) = 1,

P:C⁻¹:P = P₀² δ:(δ/3)/K = P₀²/K.

Equation (5) then lowers the energy by ½ P₀²/(VK), and

E_rel − E_iso = ½ P₀² / [V(K + 4μ/3)] − ½ P₀² / (VK).   (15)

Bringing the two terms to a common denominator,

E_rel − E_iso = −½ (4μ/3) P₀² / [VK(K + 4μ/3)].   (16)

Consequences. For P₀ ≠ 0 the error (14) is positive and the error (16) is negative, so

E_rel < E_iso < E_fix.

Both errors fall as 1/V at fixed P₀. The relaxed-cell error is the smaller in magnitude if 4μ/3 < K. Multiplying (14) by 4μ/3 and (16) by K and adding eliminates P₀:

E_iso = [ K E_rel + (4μ/3) E_fix ] / (K + 4μ/3).   (17)

The isolated energy is thus a weighted mean of the two cell energies under the premises of this part.

SOLUTION (e): ANY DIPOLE AND ANY STABLE CRYSTAL

For a general P_ij and C, equilibrium reads

C_ijml ∂_j ∂_l u_m = P_ij ∂_j g.

Expand in the reciprocal lattice vectors k of the cell:

g(r) = (1/V) Σ g_k exp(ik·r), with g_k = ∫ g exp(−ik·r) dV and g_0 = 1,

and u(r) in the same way. For k ≠ 0, let k be the length and n the direction of the vector, and let

Γ_im(n) = C_ijml n_j n_l.

The equation for one component is −k² Γ_im u_m = i k P_ij n_j g_k. Therefore

u_m = −(i/k) (Γ⁻¹)_mi P_ij n_j g_k.

The component of P:ε̃ is i k P_ml n_l u_m = a(n) g_k, where

a(n) = n·P·Γ⁻¹·P·n.

At fixed cell the k = 0 component of the strain is zero. Equation (6) becomes

E_fix = E_core − ½ (1/V) Σ' a(n) |g_k|²,   (18)

where the prime omits k = 0. For the isolated defect the sum becomes an integral over all k:

E_iso = E_core − ½ ∫ a(n) |g_k|² d³k/(2π)³.   (19)

The difference of (18) and (19) is ½ E_int. Adding −½ P:C⁻¹:P/V to it gives the relaxed-cell error.

Check against part (d). In the isotropic solid

Γ_im = μ δ_im + (λ + μ) n_i n_m,

so Γ·n = M n and Γ⁻¹·n = n/M. For P_ij = P₀ δ_ij this gives a = P₀²/M, independent of direction. By Parseval's theorem, the full sum (1/V) Σ |g_k|² and the integral of |g_k|² over d³k/(2π)³ both equal ∫ g² dV. They cancel in the difference. What remains is the omitted term k = 0, which contributes +½ P₀²/(VM), in agreement with (14).

SOLUTION (f): SELF-INTERSTITIAL IN A MODEL TUNGSTEN CELL

Data. The model crystal is assumed to be body-centred cubic, with two atoms per cubic unit and an assumed lattice parameter of 3.2 Å. The cell of 4 × 4 × 4 cubic units holds 128 atoms, and one atom is added as the interstitial. The model is elastically isotropic, with assumed moduli K = 300 GPa and μ = 160 GPa.

The exercise supplies two made-up readings at fixed cell:
- the mean stress is σ̄_ij = −s δ_ij with s = 3.8 GPa;
- the formation energy is 10.2 eV, counted from the same number of atoms in the unstrained perfect crystal.

Volume and longitudinal modulus:

V = 64 × (3.2 Å)³ = 2097 Å³,

M = 513 GPa.

Dipole tensor, from (2). The three normal stresses are equal and the shear stresses are zero, so P_ij = P₀ δ_ij with

P₀ = s V = 49.7 eV.

Fixed-cell error, from (14):

E_fix − E_iso = ½ P₀²/(VM) = +0.184 eV.

Energy released by relaxing the cell, from (5):

½ P₀²/(VK) = 0.315 eV.

Relaxed-cell error, from (15):

E_rel − E_iso = -0.131 eV.

The relaxed cell has expanded by a linear strain ⅓ P₀/(VK) = 0.422 %, which is a volume increase of P₀/K = 26.6 Å³.

Formation energies of the model:

fixed cell: 10.200 eV
relaxed cell: 9.885 eV
isolated interstitial: 10.016 eV

The isolated value lies between the two cell values, as part (d) requires. Inserting the two cell values in (17) returns the same isolated energy, 10.016 eV.